# Carrier lifetime for modulating a 100 micrometre SiC drift layer: test program

```python
"""Carrier lifetime that gives L = W/2 in a thick bipolar drift layer.

L = W/2 is a chosen design criterion, not a threshold: a shorter
lifetime can still modulate the layer, at a higher layer voltage.

Result under test: if the ambipolar diffusion length L = sqrt(D_a*tau)
equals half the layer thickness W, then tau = W**2/(4*D_a), with
D_a = 2*D_n*D_p/(D_n+D_p) in high-level injection.

Symbols: d = W/2; mu_n, mu_p mobilities; V_T thermal voltage;
N_D donor density; J total current density; n, p carrier densities;
leak = fraction of J lost to recombination in each emitter.
The p+ emitter is at x=-d and the n+ emitter at x=+d.
Lengths are in cm, densities in cm^-3, currents in A/cm^2.
The numerical reference solves both drift-diffusion currents and hole
continuity directly; it does not use the ambipolar equation.
"""
import numpy as np
from scipy.constants import e as q, k as k_B
from scipy.integrate import solve_bvp, simpson
from scipy.optimize import brentq

W = 100e-4
d = W / 2
T = 300.0
mu_n, mu_p = 900.0, 100.0
N_D = 5e14
J = 20.0
V_T = k_B * T / q
D_n, D_p = V_T * mu_n, V_T * mu_p
D_a = 2 * D_n * D_p / (D_n + D_p)
B = (mu_n - mu_p) / (mu_n + mu_p)
tau = W**2 / (4 * D_a)


def solve_layer(lifetime, current, doping=0.0, leak=0.0):
    """Numerical profile and voltage from the original current equations."""
    scale = current * lifetime / (2 * q * d)

    def gradient(p, jp):
        n = p + doping
        jn = current - jp
        return (p * jn / mu_n - n * jp / mu_p) / (q * V_T * (n + p))

    def rhs(s, y):
        p, jp = scale * y[0], current * y[1]
        return np.vstack([gradient(p, jp) * d / scale,
                          -q * p / lifetime * d / current])

    def boundary(left, right):
        return np.array([left[1] - (1 - leak), right[1] - leak])

    s = np.linspace(-1, 1, 101)
    guess = np.vstack([np.ones_like(s), (1 - s) / 2])
    sol = solve_bvp(rhs, boundary, s, guess, tol=1e-8, max_nodes=20000)
    assert sol.success, sol.message
    s = np.linspace(-1, 1, 2001)
    y = sol.sol(s)
    p, jp = scale * y[0], current * y[1]
    assert np.all(p > 0)
    field = jp / (q * mu_p * p) + V_T * gradient(p, jp) / p
    return s * d, p, simpson(field, x=s * d)


def formula_layer(lifetime, current, x, leak=0.0):
    """Closed profile, lowest density and its place, and voltage parts."""
    L = np.sqrt(D_a * lifetime)
    unit = current * lifetime / (2 * q * L)
    A = (1 - 2 * leak) * unit / np.sinh(d / L)
    C = -B * unit / np.cosh(d / L)
    profile = A * np.cosh(x / L) + C * np.sinh(x / L)
    x0 = L * np.arctanh(-C / A)
    assert abs(x0) < d
    n_min = np.sqrt(A**2 - C**2)
    angle = (np.arctan(np.sinh((d + x0) / L))
             + np.arctan(np.sinh((d - x0) / L)))
    ohmic = current * L / (q * (mu_n + mu_p) * n_min) * angle
    diffusion = -B * V_T * np.log(profile[-1] / profile[0])
    return profile, n_min, x0, ohmic, diffusion


def open_circuit_diffusivity(p, doping):
    """Find the field that cancels total current, then the hole flux."""
    n = p + doping
    slope = -p / d

    def hole_current(E):
        return q * (mu_p * p * E - D_p * slope)

    def total_current(E):
        return hole_current(E) + q * (mu_n * n * E + D_n * slope)

    E = brentq(total_current, -1e4, 1e4)
    return -hole_current(E) / (q * slope)


# Diffusivity in the two injection limits
D_high = open_circuit_diffusivity(1e17, 0.0)
D_low = open_circuit_diffusivity(1e9, N_D)
assert abs(D_high / D_a - 1) < 1e-8
assert abs(D_low / D_p - 1) < 1e-4

# Recover the lifetime from the shape of the numerical profile
def shape_error(lifetime):
    _, p, _ = solve_layer(lifetime, J)
    return (p[0] + p[-1]) / (2 * p[len(p) // 2]) - np.cosh(1.0)


tau_numeric = brentq(shape_error, 1e-6, 3e-5, xtol=1e-13)
assert abs(tau_numeric / tau - 1) < 1e-5

# Profile, mean density, minimum and voltage for three lifetimes
rows = []
for ratio in (0.5, 1.0, 2.0):
    life = d**2 / (ratio**2 * D_a)
    x, p, voltage = solve_layer(life, J)
    prof, n_min, x0, ohmic, diffusion = formula_layer(life, J, x)
    mean = simpson(p, x=x) / W
    assert np.max(np.abs(p / prof - 1)) < 1e-5
    assert abs(mean / (J * life / (q * W)) - 1) < 1e-6
    assert abs(p.min() / n_min - 1) < 1e-5
    assert abs(x[np.argmin(p)] - x0) < 2 * (x[1] - x[0])
    assert abs(voltage / (ohmic + diffusion) - 1) < 1e-5
    rows.append((ratio, life, mean, n_min, voltage))
    if ratio == 1.0:
        main = (x, p, mean, n_min, x0, ohmic, diffusion, voltage)
x, p, mean, n_min, x0, ohmic, diffusion, voltage = main

# The voltage of the undoped model must not depend on current
voltage_5J = solve_layer(tau, 5 * J)[2]
assert abs(voltage_5J / voltage - 1) < 1e-5

# Emitter recombination lowers density but keeps the even shape
leak = 0.05
_, p_leak, _ = solve_layer(tau, J, leak=leak)
prof_leak, min_leak, _, _, _ = formula_layer(tau, J, x, leak)
mean_leak = simpson(p_leak, x=x) / W
even_ratio = 2 * p_leak[len(x) // 2] / (p_leak[0] + p_leak[-1])
assert np.max(np.abs(p_leak / prof_leak - 1)) < 1e-5
assert abs(mean_leak / mean - (1 - 2 * leak)) < 1e-6
assert abs(even_ratio - 1 / np.cosh(1.0)) < 1e-6

# Doping retained: a physical correction of order N_D/n is expected
_, p_doped, voltage_doped = solve_layer(tau, J, doping=N_D)
doping_error = np.max(np.abs(p_doped / p - 1))
assert doping_error < 0.03
J_mod = J * 10 * N_D / n_min
_, p_threshold, _ = solve_layer(tau, J_mod, doping=N_D)
threshold_ratio = p_threshold.min() / N_D
assert abs(threshold_ratio / 10 - 1) < 0.25
unipolar = J * W / (q * mu_n * N_D)
assert voltage_doped < unipolar

print(f"Layer thickness W = {W*1e4:.0f} micrometres")
print(f"Half thickness = chosen L = {d*1e4:.0f} micrometres")
print(f"Temperature = {T:.0f} K; thermal voltage = {V_T:.5f} V")
print(f"Electron mobility = {mu_n:.0f} cm^2/(V s)")
print(f"Hole mobility = {mu_p:.0f} cm^2/(V s)")
print(f"Donor density = {N_D:.1e} cm^-3")
print(f"Current density = {J:.1f} A/cm^2")
print(f"D_n = {D_n:.3f} cm^2/s; D_p = {D_p:.3f} cm^2/s")
print(f"D_a = {D_a:.3f} cm^2/s; mobility contrast B = {B:.2f}")
print(f"Open-circuit D, high injection = {D_high:.3f} cm^2/s")
print(f"Open-circuit D, low injection = {D_low:.3f} cm^2/s")
print(f"Lifetime from the criterion = {tau*1e6:.3f} microseconds")
print(f"Lifetime from the criterion = {tau:.3e} s")
print(f"Lifetime from numerical profile = {tau_numeric*1e6:.3f} microseconds")
print(f"Lifetime if D_p were used = {d**2/D_p*1e6:.3f} microseconds")
for hole_mobility in (80.0, 120.0):
    D_var = 2 * V_T * mu_n * hole_mobility / (mu_n + hole_mobility)
    print(f"Lifetime for hole mobility {hole_mobility:.0f} cm^2/(V s)"
          f" = {d**2/D_var*1e6:.3f} microseconds")
print(f"Even profile, middle/edge = {1/np.cosh(1.0):.4f}")
print(f"Mean carrier density = {mean:.3e} cm^-3")
print(f"Density at p+ edge = {p[0]:.3e} cm^-3")
print(f"Density at middle = {p[len(x)//2]:.3e} cm^-3")
print(f"Density at n+ edge = {p[-1]:.3e} cm^-3")
print(f"Lowest density = {n_min:.3e} cm^-3")
print(f"Place of minimum from middle = {x0*1e4:.2f} micrometres")
print(f"Lowest density / mean = {n_min/mean:.4f}")
print(f"Lowest density / doping = {n_min/N_D:.1f}")
print(f"Stored charge per area = {J*tau*1e6:.1f} microcoulomb/cm^2")
print(f"Ohmic voltage part = {ohmic:.4f} V")
print(f"Diffusion voltage part = {diffusion:.4f} V")
print(f"Layer voltage, undoped model = {voltage:.4f} V")
print(f"Layer voltage at five times J = {voltage_5J:.4f} V")
print(f"Layer voltage with doping retained = {voltage_doped:.4f} V")
print(f"Unipolar layer voltage = {unipolar:.3f} V")
print(f"Largest density change due to doping = {100*doping_error:.2f} %")
print("Fixed J: d/L, tau (us), mean, minimum (cm^-3), min/mean, V (V)")
for ratio, life, avg, low, volt in rows:
    print(f"  {ratio:.1f}  {life*1e6:.3f}  {avg:.3e}  {low:.3e}"
          f"  {low/avg:.4f}  {volt:.4f}")
print(f"Minimum at d/L=1 over minimum at d/L=2 = {rows[1][3]/rows[2][3]:.2f}")
print(f"Current lost in each emitter = {100*leak:.0f} %")
print(f"Mean density with emitter loss = {mean_leak:.3e} cm^-3")
print(f"Lowest density with emitter loss = {min_leak:.3e} cm^-3")
print(f"Even middle/edge with emitter loss = {even_ratio:.4f}")
print(f"Estimated J for minimum = 10 N_D: {J_mod:.3f} A/cm^2")
print(f"Minimum/N_D at that J, doping retained = {threshold_ratio:.2f}")
print("all tests passed")
```

Printed output:

```
Layer thickness W = 100 micrometres
Half thickness = chosen L = 50 micrometres
Temperature = 300 K; thermal voltage = 0.02585 V
Electron mobility = 900 cm^2/(V s)
Hole mobility = 100 cm^2/(V s)
Donor density = 5.0e+14 cm^-3
Current density = 20.0 A/cm^2
D_n = 23.267 cm^2/s; D_p = 2.585 cm^2/s
D_a = 4.653 cm^2/s; mobility contrast B = 0.80
Open-circuit D, high injection = 4.653 cm^2/s
Open-circuit D, low injection = 2.585 cm^2/s
Lifetime from the criterion = 5.372 microseconds
Lifetime from the criterion = 5.372e-06 s
Lifetime from numerical profile = 5.372 microseconds
Lifetime if D_p were used = 9.670 microseconds
Lifetime for hole mobility 80 cm^2/(V s) = 6.581 microseconds
Lifetime for hole mobility 120 cm^2/(V s) = 4.567 microseconds
Even profile, middle/edge = 0.6481
Mean carrier density = 6.706e+16 cm^-3
Density at p+ edge = 1.289e+17 cm^-3
Density at middle = 5.707e+16 cm^-3
Density at n+ edge = 4.720e+16 cm^-3
Lowest density = 4.525e+16 cm^-3
Place of minimum from middle = 35.39 micrometres
Lowest density / mean = 0.6747
Lowest density / doping = 90.5
Stored charge per area = 107.4 microcoulomb/cm^2
Ohmic voltage part = 0.0207 V
Diffusion voltage part = 0.0208 V
Layer voltage, undoped model = 0.0415 V
Layer voltage at five times J = 0.0415 V
Layer voltage with doping retained = 0.0413 V
Unipolar layer voltage = 2.774 V
Largest density change due to doping = 0.27 %
Fixed J: d/L, tau (us), mean, minimum (cm^-3), min/mean, V (V)
  0.5  21.490  2.683e+17  2.392e+17  0.8915  0.0118
  1.0  5.372  6.706e+16  4.525e+16  0.6747  0.0415
  2.0  1.343  1.677e+16  5.885e+15  0.3510  0.1629
Minimum at d/L=1 over minimum at d/L=2 = 7.69
Current lost in each emitter = 5 %
Mean density with emitter loss = 6.036e+16 cm^-3
Lowest density with emitter loss = 3.780e+16 cm^-3
Even middle/edge with emitter loss = 0.6481
Estimated J for minimum = 10 N_D: 2.210 A/cm^2
Minimum/N_D at that J, doping retained = 9.80
all tests passed
```
